# Logarithmic Excess Path of an Ion Released from a Charged Sphere: a program that tests the result

```python
# RESULT UNDER TEST
# An ion (mass m, charge q) leaves a charged sphere (radius R, surface field F)
# at rest and flies radially to a grounded concentric sphere of radius D.
# With flight distance L = D - R, voltage drop V = F R (1 - R/D) and arrival
# speed u = sqrt(2 q V / m), the flight time is (L + delta)/u, where
#     delta = R sqrt(1 - R/D) arcosh(sqrt(D/R))  ->  (R/2) ln(4 D/R).
# All quantities are in SI units unless a name or comment says otherwise.
import numpy as np
import mpmath as mp
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import minimize_scalar
from scipy.special import dawsn

mp.mp.dps = 30
nm, um, mm, ps = 1e-9, 1e-6, 1e-3, 1e-12
q = const.e
eps0 = const.epsilon_0

# Illustrative inputs: a nickel ion assumed to stay singly charged.
# At 35 V/nm a real Ni+ ion would most likely be ionised again to Ni2+ close to
# the tip, which the constant charge q of this model leaves out.
mass_number = 58.0
m = mass_number * const.atomic_mass
R = 50 * nm
F = 35 / nm
L = 100 * mm
electrode_gap = 40 * um
temperature = 50.0
timing_error = 100 * ps


def excess_path(radius, outer):
    """Closed form of delta for a field that ends at r = outer."""
    return radius * np.sqrt(1 - radius / outer) * np.arccosh(np.sqrt(outer / radius))


def voltage_drop(radius, outer):
    return F * radius * (1 - radius / outer)


def speed_from_voltage(voltage):
    return np.sqrt(2 * q * voltage / m)


# --- Test: Newton's equation with the Coulomb force of the sphere charge ---
sphere_charge = 4 * np.pi * eps0 * R**2 * F
time_unit = np.sqrt(m * R / (q * F))


def newton(_, state):
    force = q * sphere_charge / (4 * np.pi * eps0 * (state[0] * R)**2)
    return [state[1], force / m * time_unit**2 / R]


trajectory_miss = []
for gap in (R, electrode_gap, L):
    outer = R + gap
    u_here = speed_from_voltage(voltage_drop(R, outer))
    predicted_time = (gap + excess_path(R, outer)) / u_here
    flight = solve_ivp(newton, (0, predicted_time / time_unit), [1.0, 0.0],
                       method="DOP853", rtol=1e-12, atol=1e-12)
    assert flight.success
    miss = abs(flight.y[0, -1] - outer / R)
    trajectory_miss.append(miss)
    # the miss is in units of R; the effect tested is several R at long range
    assert miss < 1e-3
    assert abs(flight.y[1, -1] * R / time_unit / u_here - 1) < 1e-4


# --- Test: quadrature of the time integral, lengths in units of R ---
def path_integral(ratio):
    """Integral of dr/sqrt(1-1/r) from 1 to ratio, with x = r - 1."""
    top = mp.mpf(ratio) - 1
    points = [mp.mpf(0)] + [mp.mpf(10)**k for k in range(9) if 10**k < top] + [top]
    return mp.quad(lambda x: mp.sqrt((1 + x) / x), points)


def excess_by_quadrature(ratio):
    ratio = mp.mpf(ratio)
    return mp.sqrt(1 - 1 / ratio) * path_integral(ratio) - (ratio - 1)


for ratio in (1.5, 10.0, 1e3, 2e6):
    # double precision limits the closed form, hence 1e-9
    assert abs(excess_by_quadrature(ratio) - excess_path(1.0, ratio)) < 1e-9

# --- Test: logarithm, first remainder, growth per decade, other convention ---
for ratio in (1e2, 1e3, 1e4):
    log_term = mp.log(4 * ratio)
    remainder = excess_by_quadrature(ratio) - log_term / 2
    assert abs(remainder / (-(log_term + 1) / (4 * ratio)) - 1) < 1 / ratio
decade_growth = excess_by_quadrature(1e6) - excess_by_quadrature(1e5)
assert abs(decade_growth - mp.log(10) / 2) < 1e-4
asymptotic_excess = path_integral(1e6) - (mp.mpf(10)**6 - 1)
assert abs(asymptotic_excess - (mp.log(4e6) + 1) / 2) < 1e-5

# --- Worked example: sphere ---
D = R + L
V = voltage_drop(R, D)
u = speed_from_voltage(V)
delta = excess_path(R, D)
delta_log = R / 2 * np.log(4 * D / R)
flight_time = (L + delta) / u
# apparent mass from a time found by quadrature, not from the closed form
time_quadrature = float(path_integral(D / R)) * R / np.sqrt(2 * q * F * R / m)
apparent_mass = 2 * q * V * time_quadrature**2 / L**2
mass_shift = apparent_mass / m - 1
assert abs(mass_shift / (2 * delta / L) - 1) < 1e-3

# --- Neglected shank: paraboloid tip facing a confocal grounded paraboloid ---
X, Y, Z = sp.symbols("X Y Z", real=True)
potential_shape = sp.log(sp.sqrt(X**2 + Y**2 + Z**2) + Z)
laplacian = sum(sp.diff(potential_shape, c, 2) for c in (X, Y, Z))
for point in ((0.3, 0.4, 0.7), (1.1, -0.2, 0.5), (0.6, 0.9, -0.4)):
    assert abs(float(laplacian.subs(dict(zip((X, Y, Z), point))))) < 1e-10
# surface with apex at Z = 1/2 and apex radius 1 is an equipotential
side = 0.01
height = 0.5 - side**2 / 2
surface_value = float(potential_shape.subs({X: side, Y: 0, Z: height}))
apex_value = float(potential_shape.subs({X: 0, Y: 0, Z: 0.5}))
assert abs(surface_value - apex_value) < 1e-8

gap_ratio = electrode_gap / R
Lam = np.log1p(2 * gap_ratio)
V_parab = F * R * Lam / 2
step = 1e-5 * R
field_numeric = V_parab * np.log1p(2 * step / R) / Lam / step
assert abs(field_numeric / F - 1) < 1e-4
parab_path = R * np.sqrt(Lam) * np.exp(Lam) * dawsn(np.sqrt(Lam))
# x = s^2 removes the inverse square root at the start
parab_quad = R * quad(lambda s: 2 * s * np.sqrt(Lam / np.log1p(2 * s * s)),
                      0, np.sqrt(gap_ratio), limit=200, epsabs=1e-9, epsrel=1e-11)[0]
assert abs(parab_path / parab_quad - 1) < 1e-8
delta_parab = parab_path - electrode_gap
u_parab = speed_from_voltage(V_parab)
delta_short = excess_path(R, R + electrode_gap)

# --- Neglected image force: lowered starting energy at the barrier top ---
image_coefficient = q / (16 * np.pi * eps0) / nm      # V nm
field_V_nm = F * nm
barrier = minimize_scalar(lambda x: field_V_nm * x + image_coefficient / x,
                          bounds=(0.005, 2.0), method="bounded",
                          options={"xatol": 1e-10})
energy_deficit = np.sqrt(q**3 * F / (4 * np.pi * eps0)) / q   # eV
assert abs(barrier.fun / energy_deficit - 1) < 1e-8
path_deficit = L * ((1 - energy_deficit / V)**-0.5 - 1)
path_deficit_parab = L * ((1 - energy_deficit / V_parab)**-0.5 - 1)

# --- Other neglected effects as equivalent path lengths ---
thermal_eV = const.k * temperature / q
path_thermal = L * (1 - (1 + thermal_eV / V)**-0.5)
kinetic_ratio = q * V / (m * const.c**2)
speed_relativistic = (const.c * np.sqrt(kinetic_ratio * (2 + kinetic_ratio))
                      / (1 + kinetic_ratio))
path_relativity = L * (u / speed_relativistic - 1)
path_timing = u * timing_error


def show(label, value, unit, fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


print("INPUTS (illustrative values, nickel ion assumed to stay singly charged)")
show("ion mass", mass_number, "u")
show("sphere radius R", R / nm, "nm")
show("surface field F", F * nm, "V/nm")
show("flight distance L", L / mm, "mm")
print("SPHERE RESULT")
show("ratio D/R", D / R, "", ".7g")
show("logarithm ln(4D/R)", np.log(4 * D / R), "", ".4f")
show("voltage drop V", V, "V", ".2f")
show("arrival speed u", u / 1e3, "km/s", ".3f")
show("flight time", flight_time * 1e9, "ns", ".3f")
show("excess path delta, closed form", delta / nm, "nm", ".3f")
show("excess path, (R/2) ln(4D/R)", delta_log / nm, "nm", ".3f")
show("delta / R", delta / R, "", ".3f")
show("extra constant R/2 if asymptotic speed is used", R / 2 / nm, "nm")
show("growth of delta per decade of distance", float(decade_growth) * R / nm, "nm", ".2f")
show("delay delta/u", delta / u / ps, "ps", ".3f")
show("relative mass overestimate", mass_shift * 1e6, "ppm", ".3f")
show("mass overestimate", mass_shift * mass_number * 1e3, "mu (0.001 u)", ".3f")
show("largest trajectory miss in test", max(trajectory_miss), "R", ".1e")
print("GROWTH ALONG THE FLIGHT: r/R, speed/u, excess path so far in nm")
for ratio in (2.0, 10.0, 100.0, 1e4, D / R):
    speed_fraction = np.sqrt((1 - 1 / ratio) / (1 - R / D))
    path_so_far = np.sqrt(ratio * (ratio - 1)) + np.arccosh(np.sqrt(ratio))
    so_far = R * (np.sqrt(1 - R / D) * path_so_far - (ratio - 1))
    print(f"  {ratio:.7g}, {speed_fraction:.5f}, {so_far / nm:.2f}")
print("OTHER RADII AT THE SAME L: R in nm, delta in nm, delta/R")
for radius in (20 * nm, 100 * nm):
    d_r = excess_path(radius, radius + L)
    print(f"  {radius / nm:.0f}, {d_r / nm:.2f}, {d_r / radius:.3f}")
print("NEGLECTED SHANK (field ends at the electrode gap)")
show("electrode gap", electrode_gap / um, "um")
show("sphere: excess path", delta_short / nm, "nm", ".2f")
show("paraboloid: Lambda = ln(1+2d/R)", Lam, "", ".4f")
show("paraboloid: voltage for the same F", V_parab, "V", ".1f")
show("paraboloid: excess path", delta_parab / nm, "nm", ".1f")
show("paraboloid: delay", delta_parab / u_parab / ps, "ps", ".2f")
show("excess path ratio paraboloid/sphere", delta_parab / delta_short, "", ".2f")
print("OTHER NEGLECTED EFFECTS AS EQUIVALENT PATH")
show("image barrier distance", barrier.x, "nm", ".3f")
show("image energy deficit", energy_deficit, "eV", ".3f")
show("image deficit, sphere voltage", path_deficit / um, "um", ".1f")
show("image deficit, paraboloid voltage", path_deficit_parab / um, "um", ".1f")
show("ratio image deficit path / delta (sphere)", path_deficit / delta, "", ".0f")
show("temperature", temperature, "K")
show("thermal energy kT (shortens the path)", path_thermal / nm, "nm", ".1f")
show("relativity", path_relativity / nm, "nm", ".2f")
show("assumed detector timing error", timing_error / ps, "ps")
show("timing error times u", path_timing / um, "um", ".2f")
print("no test failed")
```

Output:

```
INPUTS (illustrative values, nickel ion assumed to stay singly charged)
ion mass: 58 u
sphere radius R: 50 nm
surface field F: 35 V/nm
flight distance L: 100 mm
SPHERE RESULT
ratio D/R: 2000001
logarithm ln(4D/R): 15.8950
voltage drop V: 1750.00 V
arrival speed u: 76.305 km/s
flight time: 1310.543 ns
excess path delta, closed form: 397.374 nm
excess path, (R/2) ln(4D/R): 397.374 nm
delta / R: 7.947
extra constant R/2 if asymptotic speed is used: 25 nm
growth of delta per decade of distance: 57.57 nm
delay delta/u: 5.208 ps
relative mass overestimate: 7.947 ppm
mass overestimate: 0.461 mu (0.001 u)
largest trajectory miss in test: 1.1e-06 R
GROWTH ALONG THE FLIGHT: r/R, speed/u, excess path so far in nm
  2, 0.70711, 64.78
  10, 0.94868, 115.26
  100, 0.99499, 174.60
  10000, 0.99995, 289.79
  2000001, 1.00000, 397.37
OTHER RADII AT THE SAME L: R in nm, delta in nm, delta/R
  20, 168.11, 8.406
  100, 760.09, 7.601
NEGLECTED SHANK (field ends at the electrode gap)
electrode gap: 40 um
sphere: excess path: 201.66 nm
paraboloid: Lambda = ln(1+2d/R): 7.3784
paraboloid: voltage for the same F: 6456.1 V
paraboloid: excess path: 3678.0 nm
paraboloid: delay: 25.10 ps
excess path ratio paraboloid/sphere: 18.24
OTHER NEGLECTED EFFECTS AS EQUIVALENT PATH
image barrier distance: 0.101 nm
image energy deficit: 7.099 eV
image deficit, sphere voltage: 203.5 um
image deficit, paraboloid voltage: 55.0 um
ratio image deficit path / delta (sphere): 512
temperature: 50 K
thermal energy kT (shortens the path): 123.1 nm
relativity: 2.43 nm
assumed detector timing error: 100 ps
timing error times u: 7.63 um
no test failed
```
